# Appendix: Hydrogen halide tolerance of a growing element, with a wrong estimate and its repair

The estimate in section 2 is **wrong**: it compares the hydrogen halide at the inlet with the etching limit and leaves out the hydrogen halide that the deposition makes. The premises of section 1 hold for both the wrong and the mended treatment.

## 1. Premises and the etching limit

An element M grows from its halide by

$$\mathrm{MX}_n(\mathrm g)+\tfrac n2\,\mathrm H_2=\mathrm M(\mathrm s)+n\,\mathrm{HX}.\tag{1}$$

The gases are ideal, M is a pure solid of unit activity, and the temperature $T$ is uniform. No metal-bearing gas other than $\mathrm{MX}_n$ is present, and no other reaction takes place. Pressures are in bar, with a standard pressure of 1 bar. The standard reaction Gibbs energy $\Delta G^\circ$ per mole of M gives $K=\exp(-\Delta G^\circ/RT)$. The affinity, the negative of the reaction Gibbs energy, is

$$\mathcal A=RT\ln\frac KQ,\qquad Q=\frac{p_{\mathrm{HX}}^{\,n}}{p_{\mathrm{MX}_n}\,p_{\mathrm H_2}^{\,n/2}}.\tag{2}$$

By the second law, growth requires $\mathcal A>0$ and etching requires $\mathcal A<0$. Setting $Q=K$ gives the limit between them,

$$p_{\mathrm{HX}}^*=\left[K\,p_{\mathrm{MX}_n}\,p_{\mathrm H_2}^{\,n/2}\right]^{1/n}.\tag{3}$$

At fixed hydrogen pressure the limit grows as the $1/n$ power of the halide pressure, so doubling the pressure of a hexahalide raises it by a factor of 1.12. Define the margin $S=p_{\mathrm{HX}}^*/p_{\mathrm{HX}}$. Then $K/Q=S^n$ and

$$\mathcal A=nRT\ln S.\tag{4}$$

The reactor is in a steady state and well mixed, so the gas at the solid has the composition of the exhaust. It is pumped at a fixed volume rate, which makes each partial pressure the same constant times the molar outflow of that gas. The inlet pressures $a$, $b$ and $c$ are the pressures of $\mathrm{MX}_n$, $\mathrm H_2$ and HX that the feed would establish without reaction. We take $b>na/2$ and $c>0$. The conversion $x$ is the fraction of the fed halide that is deposited.

The setting is Mo from $\mathrm{MoF}_6$ and $\mathrm H_2$ ($n=6$) at 900 K, with $a$ = 0.001 bar, $b$ = 0.01 bar and $c$ = 0.00001 bar. The question is whether a conversion $x$ = 0.5 is allowed, and with what margin.

Two assumed values of $\Delta G^\circ$ define two model systems. Model I, an easily reduced hexafluoride, has −380 kJ/mol and hence $K$ = 1.13 × 10²². Model II, a hexafluoride that resists reduction, has 140 kJ/mol and hence $K$ = 7.49 × 10⁻⁹. Results that depend on these values belong to the models, not to real $\mathrm{MoF}_6$.

## 2. The wrong attempt

**Line 1.** Deposition consumes the reactants, leaving

$$p_{\mathrm{MX}_n}=a(1-x),\qquad p_{\mathrm H_2}=b-\tfrac n2ax.$$

These are 5.00 × 10⁻⁴ bar and 0.00850 bar.

**Line 2.** Equation (3) then gives the limit

$$p^*(x)=\left[Ka(1-x)\left(b-\tfrac n2ax\right)^{n/2}\right]^{1/n}.\tag{5}$$

It is 123 bar in model I and 0.00115 bar in model II.

**Line 3 (wrong).** The hydrogen halide pressure to be compared with this limit is that of the feed, $p_{\mathrm{HX}}=c$.

**Line 4 (wrong in consequence).** The margin is $S_{\mathrm w}=p^*(x)/c$, which is 1.23 × 10⁷ in model I and 115 in model II. Both exceed 1, so both models allow the required conversion.

**Line 5 (wrong in consequence).** Growth may continue until $p^*(x)=c$. Even in model II this leaves an unconverted halide fraction of just 3.89 × 10⁻¹³.

## 3. The symptom

The attempt loses halogen. In pressure units the feed brings in $na+c$ of halogen atoms, and the solid takes up none. According to lines 1 and 3, the exhaust carries away $na(1-x)+c$. The difference $nax$ is unaccounted for, and in the setting it is 49.9 % of the fluorine fed. The same amount of hydrogen atoms is missing.

A second sign appears as the feed is purified. At fixed $x$, the margin $S_{\mathrm w}$ diverges as $c\to0$. The attempt thus assigns an unbounded affinity to a reactor that releases $n$ molecules of HX for every atom it deposits.

## 4. The faulty line

Line 3 is at fault. All three pressures in equation (2) belong to the gas in contact with the solid. Line 1 takes the reactants from that gas, whereas line 3 takes the product from the feed. Lines 1 and 2 stand.

## 5. The mended derivation

The stoichiometry of reaction (1) requires

$$p_{\mathrm{HX}}=c+nax,\tag{6}$$

which closes both the halogen and the hydrogen balance. The margin becomes

$$S(x)=\frac{p^*(x)}{c+nax}.\tag{7}$$

Growth at conversion $x$ requires $S>1$, so the feed must satisfy

$$c<c^*(x)=p^*(x)-nax.\tag{8}$$

The tolerance of the feed is the limit (5) less the hydrogen halide made in the reactor. If $c^*(x)$ is negative, even a feed free of HX cannot reach that conversion.

The attainable conversions follow from the slope of $Q$. With line 1 and equation (6),

$$\frac{d\ln Q}{dx}=\frac{n^2a}{c+nax}+\frac1{1-x}+\frac{n^2a/4}{b-nax/2}>0,\tag{9}$$

and $Q$ diverges as $x\to1$. If $c<p^*(0)$, then $Q(0)<K$, and there is a single equilibrium conversion $x_{\mathrm{eq}}$ between 0 and 1, given by

$$c+nax_{\mathrm{eq}}=p^*(x_{\mathrm{eq}}).\tag{10}$$

The affinity is positive below $x_{\mathrm{eq}}$ and negative above it. Since the net deposition rate is proportional to $x$, the second law confines the steady state to $0\le x\le x_{\mathrm{eq}}$. A comparison made entirely with inlet pressures therefore decides whether growth can start, and equation (10) decides how far it can go. Under these premises the reactor's own HX caps the growth but cannot turn it into net etching.

## 6. Size of the error

Dividing the two margins cancels $p^*(x)$, and with it $K$:

$$\frac{S_{\mathrm w}}{S}=1+\frac{nax}{c},\qquad \mathcal A_{\mathrm w}-\mathcal A=nRT\ln\left(1+\frac{nax}{c}\right).\tag{11}$$

In the setting, the HF pressure at the required conversion is 0.00301 bar instead of 0.00001 bar. **The attempt overstates the margin by a factor of 301 and the affinity by 256 kJ per mole of Mo.** Neither figure depends on the assumed $\Delta G^\circ$. The factor reaches 2 already at $x=c/(na)$, a conversion of 0.00167.

| Quantity at $x$ = 0.5 | Model I | Model II |
|---|---|---|
| Limit $p^*$ (bar) | 123 | 0.00115 |
| Wrong margin $S_{\mathrm w}$ | 1.23 × 10⁷ | 115 |
| Mended margin $S$ | 4.09 × 10⁴ | 0.382 |
| Wrong affinity (kJ/mol) | 733 | 213 |
| Mended affinity (kJ/mol) | 477 | −43.2 |

In model I the limit exceeds the total pressure of 0.0120 bar, so it is a formal value that measures $K/Q$ through equation (4). The verdict of growth survives there, although the margin is wrong.

In model II the verdict fails, because a gas of the required composition would etch the solid. The feed tolerance $c^*$ is −0.00185 bar, so no purification of the feed makes the target attainable. Equation (10) gives $x_{\mathrm{eq}}$ = 0.215, and line 5 overstates the greatest yield by a factor of 4.65.

In general the verdict is wrong when $S<1<S_{\mathrm w}$. This is the range $Q_{\mathrm w}<K<Q$, where $Q_{\mathrm w}$ is the quotient formed with line 3. For the given feed, conversion and temperature, it corresponds to $\Delta G^\circ$ between 96.8 and 353 kJ/mol.

The slip also reverses the predicted response to a richer feed. At fixed $x$, $b$ and $c$, equations (5) and (7) give

$$\frac{\partial\ln S}{\partial\ln a}=\frac1n-\frac{nax/4}{b-nax/2}-\frac{nax}{c+nax}.\tag{12}$$

The attempt lacks the last term and finds a slope of 0.0784, whereas the mended slope is −0.918, for any $K$. More halide at the same conversion thus narrows the margin in this setting: it raises the limit no faster than $a^{1/n}$, while the HF made by the deposition rises in proportion to $a$.